\section*{How a Beta-Silyl Group Places the Double Bond in Nazarov Products}

\section{The cation after ring closure}

\textbf{Q.} I treat a divinyl ketone with acid. One vinyl group carries silicon on the carbon beta to the carbonyl. The cyclopentenone I isolate has its double bond where the silicon was, even when another position would give a more substituted alkene. Where should an explanation start?

\textbf{A.} With the cation formed by the $4\pi$ closure, since the double bond is placed after that step. I take the oxygen as protonated. In the five-membered ring, call the carbon bearing OH C1. Its neighbours C2 and C5 are the ends of an allyl cation, and the new bond joins C3 and C4. Silicon sits on C3. It was beta to the carbonyl, and it is now also beta to the cationic carbon C2. Losing silicon from C3 can give C2=C3; losing a proton from C4 can give C4=C5. Losing the proton on C3 would also give C2=C3, but with silicon still attached.

\textbf{Q.} Was silicon not already helping before closure?

\textbf{A.} Not by this mechanism. In the planar open cation the C--Si bond lies in the nodal plane of the $\pi$ system, so their overlap vanishes by symmetry. Closure rotates that carbon. Let $\theta$ be the angle between the C--Si bond and the p axis of C2, seen along C2--C3. In a flat ring the bond C3--C4 is $90^\circ$ from the p axis. The two other substituents on C3 are $120^\circ$ from C3--C4 in this view, hence $30^\circ$ from the p axis, one above the ring and one below.

\textbf{Q.} Which orbital receives the electrons?

\textbf{A.} I use a one-electron model with orthogonal orbitals, energies measured from the carbon p level, and coupling $-t$ between neighbouring p orbitals. Consider
\begin{equation}
\phi_0=\frac{p_2-p_5}{\sqrt2}.
\end{equation}
Acting with the Hamiltonian gives an amplitude on C1 of $-t(1-1)/\sqrt2=0$. The amplitudes on C2 and C5 are also zero, because $\phi_0$ has nothing on C1 to couple back. Thus $\phi_0$ has energy zero, and oxygen, attached to C1, cannot mix with it. Four $\pi$ electrons, two from oxygen and two from the allyl unit, fill the two levels below. With $t=2.5$ eV, an oxygen level of $-5$ eV and a C--O coupling of 2 eV, the levels are $-6.02$, $-2.76$, $0$ and $3.77$ eV. The LUMO is therefore $\phi_0$, with weight $1/2$ on C2.

\section{Silicon against hydrogen}

\textbf{Q.} Why should C--Si donate more than C--H?

\textbf{A.} Describe a C--X bond by a carbon hybrid at energy zero and an X hybrid at energy $d$, coupled by $-b$. The characteristic equation $\varepsilon(\varepsilon-d)=b^2$ gives
\begin{equation}
e=\frac d2-R,\qquad e^*=\frac d2+R,\qquad R=\sqrt{\frac{d^2}{4}+b^2}.
\end{equation}
Let $w$ be the carbon weight in the filled bond orbital. The antibond then has carbon weight $1-w$. The mean energy of the carbon hybrid is zero, so $we+(1-w)e^*=0$, and
\begin{equation}
w=\frac{e^*}{e^*-e}=\frac12\left(1+\frac{d}{2R}\right).
\end{equation}
For silicon I choose $d=2$ eV and $b=4$ eV, for hydrogen $d=0$ and $b=6$ eV. These are round parameters expressing that silicon is more electropositive and its bond weaker. For C--Si, $R=\sqrt{1+16}=4.123$ eV, so $e=-3.12$ eV and $w=0.62$. For C--H, $e=-6$ eV and $w=0.50$. The C--Si pair is higher in energy and lies more on carbon, next to the empty orbital.

\textbf{Q.} How does that become an energy?

\textbf{A.} First the coupling. An sp$^3$ hybrid has p amplitude $\sqrt3/2$ along its bond, which makes a tetrahedral angle, of sine $\sqrt8/3$, with the C--C axis. Its p component perpendicular to that axis is $(\sqrt3/2)(\sqrt8/3)=\sqrt{2/3}$. Projecting on the neighbouring p axis gives the coupling strength
\begin{equation}
h=t\sqrt{\tfrac23}\,\cos\theta .
\end{equation}
At $30^\circ$, $h^2=t^2(2/3)(3/4)=t^2/2$, so $h=1.77$ eV.

Let $\pi$ orbital $k$ have energy $e_k$ and amplitude $c_k$ on C2. Its squared coupling is $h^2c_k^2w$ to the bond and $h^2c_k^2(1-w)$ to the antibond. In second order a filled level is lowered by the squared coupling divided by the gap to an empty level. Mixing of two filled levels shifts them oppositely and cancels; mixing of two empty levels costs nothing. With two electrons per level, the stabilization, counted positive, is
\begin{equation}
V=2h^2\left[\sum_{k\,\mathrm{empty}}\frac{w\,c_k^2}{e_k-e}
+\sum_{k\,\mathrm{filled}}\frac{(1-w)\,c_k^2}{e^*-e_k}\right].
\label{V}
\end{equation}
The LUMO term has $e_k=0$ and $c_k^2=1/2$:
\begin{equation}
V_{\rm LUMO}=\frac{h^2w}{|e|}.
\end{equation}
It is $3.125\times0.621/3.123=0.62$ eV for C--Si and $3.125\times0.5/6=0.26$ eV for C--H. All terms of Eq.~(\ref{V}) together give 0.83 and 0.43 eV. Full diagonalization gives 0.79 and 0.42 eV, so second order is about 5\% too high for silicon, relative to the full value. When $h$ was reduced tenfold, the two results agreed within the 1\% demanded of the test.

\textbf{Q.} Why is second order too high?

\textbf{A.} Keep just the bond and one empty p orbital at zero energy. The lower root of $\varepsilon(\varepsilon-e)=h^2w$ gives
\begin{equation}
V=2\left[\sqrt{\frac{e^2}{4}+h^2w}-\frac{|e|}{2}\right].
\label{two}
\end{equation}
For weak coupling this is $2h^2w/|e|$. For strong coupling it approaches $2h\sqrt w-|e|$, linear in $h$ instead of quadratic. Donation saturates, and sooner for the shallower C--Si level.

\section{A torsion experiment on a small cation}

\textbf{Q.} Silicon is electropositive. Could this be plain induction through the $\sigma$ frame?

\textbf{A.} Induction contributes, but rotation can largely separate the two. Take X--CH$_2$--CH$_2^+$ and turn the CH$_2^+$ group alone. The distance from silicon to the cationic carbon stays fixed, while the alignment changes. Let $V_X$ and $V_H$ now denote donation at full alignment in this cation. The other two C--H bonds are at $\theta\pm120^\circ$. In second order,
\begin{equation}
E=E_0-V_X\cos^2\theta-V_H\left[\cos^2(\theta+120^\circ)+\cos^2(\theta-120^\circ)\right].
\end{equation}
Writing $\cos^2x=(1+\cos2x)/2$, the three squared cosines sum to $3/2$, because the three $\cos2x$ terms cancel. The bracket is therefore $3/2-\cos^2\theta$, and
\begin{equation}
E=E_0-\tfrac32V_H-(V_X-V_H)\cos^2\theta .
\end{equation}
In this model the barrier measures the advantage of silicon over hydrogen in donation, not the whole silicon effect.

\textbf{Q.} Does a molecular-orbital calculation show this?

\textbf{A.} Yes. For H$_3$Si--CH$_2$--CH$_2^+$ with rigid, idealized geometry, RHF/6-31G* gives a barrier of 0.71 eV, or 69 kJ/mol. If the $\pi$-type p and d basis functions of the cationic carbon are deleted, about 0.15 eV remains; deleting the p functions alone leaves 0.17 eV. Most of the barrier, but not all of it, therefore depends on donation into the empty orbital. At $45^\circ$ the stabilization relative to $90^\circ$ is 0.54 of the full barrier, where the $\cos^2$ law gives 0.50. Saturation as in Eq.~(\ref{two}) would shift it in this direction, but I have not isolated that cause in the RHF result.

The Mulliken population of the formally empty p orbital is 0.25 electron with silicon aligned and 0.11 with silicon in the nodal plane. With the def2-TZVP basis these become 0.25 and 0.12. The second value is not zero; in the model the two C--H bonds still donate there. In the ethyl cation, symmetry removes the twofold barrier and leaves at most a sixfold one. The computed difference between $0^\circ$ and $90^\circ$ is 0.0001 eV, as this symmetry leads one to expect. It does not show that donation is the only angle-dependent term once silicon is present.

The model barrier is 0.96 eV in second order and 0.71 eV after full diagonalization. The close match with RHF is accidental: the parameters are round, and adding correlation by MP2 raises the barrier to 0.94 eV, 31\% above RHF. With the larger def2-TZVP basis the RHF barrier stays at 0.71 eV and the MP2 barrier is 0.93 eV.

\section{From cation to alkene}

\textbf{Q.} If silicon stabilizes the cation, should it not be harder to remove?

\textbf{A.} Stabilizing the cation does not by itself make silicon leave faster than a proton. Silicon loss and proton loss start from the same cation, so its stabilization cancels from their competition. What matters is the difference between the two barriers. Donation enters through the cost of weakening each bond.

Let $P$ be the bond order between the carbon and X hybrids. The energy is stationary with respect to the orbitals, so its first-order change comes from the explicit change in the Hamiltonian. The element $-b$ occurs twice there, giving
\begin{equation}
\frac{dE}{db}=-2P .
\label{hf}
\end{equation}
Reducing $b$ by a small amount $\delta$ therefore costs $2P\delta$. Donation removes electrons from the bond and admits some into the antibond, which lowers $P$.

For the ring cation, $P$ of C--Si falls from 0.97 to 0.87 when its contact with the $\pi$ system is switched on. For one C--H bond on C4 it falls from 1.00 to 0.97. In each comparison all other contacts are held fixed. For a 20\% reduction of the C--Si coupling, $\delta=0.8$ eV and Eq.~(\ref{hf}) gives $2\times0.873\times0.8=1.40$ eV. The full cost is 1.35 eV, since the electrons readjust as the bond weakens.

\textbf{Q.} How much of silicon's advantage comes from hyperconjugation?

\textbf{A.} The model gives no fixed share, because the answer depends on how the two bonds are compared. Take equal fractional weakening first. The 20\% weakening costs are:
\begin{center}
\begin{tabular}{lcc}
Bond & contact off & contact on\\
C--Si & 1.54 eV & 1.35 eV\\
C--H & 2.40 eV & 2.32 eV
\end{tabular}
\end{center}
With contact on, silicon is cheaper by 0.98 eV. With contact off it is already cheaper by 0.86 eV, because I assumed a weaker C--Si coupling. Hyperconjugation adds about 0.12 eV, a small part of the total.

Now reduce both couplings by the same 0.8 eV. The C--Si costs are unchanged, but C--H costs only 1.60 eV with contact off and 1.55 eV with contact on. Silicon's advantage is then 0.06 eV without contact and about 0.2 eV with it, so hyperconjugation supplies most of it. None of these costs is an activation energy. Neither the nucleophile binding silicon nor the base binding the proton has been included.

\textbf{Q.} Then what decides which group leaves?

\textbf{A.} A further condition: a nucleophile must take silicon faster than a base takes a proton. The model makes the first route easier but does not prove that it wins. For irreversible losses with equal prefactors, the rate ratio is $\exp(\Delta\Delta G^\ddagger/k_BT)$. A ratio of 99:1 at 273.15 K requires
\begin{equation}
\Delta\Delta G^\ddagger=k_BT\ln99=0.108\ \mathrm{eV}=10.4\ \mathrm{kJ/mol}.
\end{equation}
A modest barrier difference is enough. Under these conditions the more substituted alkene may be more stable and still be the minor product, because the products do not equilibrate.

\textbf{Q.} Once silicon goes, why is the double bond C2=C3?

\textbf{A.} Silicon leaves without the bonding pair. The pair stays on C3, whose hybrid becomes a p orbital as that carbon flattens, and it overlaps with C2. I followed this along a prescribed path: the C--Si coupling goes to zero, the C3 hybrid turns into an aligned p orbital, and the hydrogen on C3 moves into the ring plane. The $\pi$ index is the squared bond order, equal to 1 for an isolated double bond. For C2--C3 it is summed over the two C3 hybrids that initially bind silicon and hydrogen.
\begin{center}
\begin{tabular}{lccc}
Si loss & C2--C3 & C1--C5 & C1--C2\\
0 & 0.21 & 0.50 & 0.38\\
0.5 & 0.56 & 0.62 & 0.26\\
1 & 0.80 & 0.68 & 0.20
\end{tabular}
\end{center}
The electron count on the silicon hybrid falls from 0.66 to zero. The end point is a 2-hydroxydiene with double bonds C2=C3 and C1=C5. Its pattern is already faintly present in the cation. The path shows where the electrons go; it is not a computed reaction path.

\textbf{Q.} Is that early pattern visible without your chosen parameters?

\textbf{A.} I checked it with RHF/6-31G on the hydroxycyclopentenyl cation bearing SiH$_3$ on C3. The carbon skeleton was mirror-symmetric, and results were averaged over both in-plane OH directions, so silicon alone distinguishes the two sides. The Mayer index restricted to p functions perpendicular to the ring is 0.125 for C2--C3 and 0.068 for C4--C5. It is 0.48 for C1--C5 and 0.41 for C1--C2. Such indices depend on the basis set, so I use them only for their order and rough size. The model has the same order but exaggerates the contrast, with 0.21 against 0.10 for the first pair. Unlike the torsion, this comparison does not separate hyperconjugation from induction.

\textbf{Q.} My product is an enone, not a hydroxydiene. Could the last protonation move the double bond?

\textbf{A.} It could, if the proton went to C3 and another proton then left from C4. Protonation at C5 leaves an allyl cation C1--C2--C3 with oxygen on its end. Protonation at C3 leaves C2--C1--C5 with oxygen on the central carbon, where the LUMO has its node. Without oxygen, the allyl levels are $0$ and $\pm\sqrt2\,t=\pm3.54$ eV. The LUMO has weight $1/2$ on an end; the upper level has weight $1/4$ on an end and $1/2$ at the centre. Second-order donation from oxygen is
\begin{align}
V_{\rm end}&=2(2)^2\left[\frac{1/2}{5}+\frac{1/4}{8.54}\right]=1.03\ \mathrm{eV},\\
V_{\rm centre}&=2(2)^2\,\frac{1/2}{8.54}=0.47\ \mathrm{eV}.
\end{align}
The difference is 0.57 eV; full diagonalization gives 0.52 eV in favour of C5. This assumes equal energies for the two new C--H bonds. The model number should be read for its sign: RHF/6-31G on a common rigid five-membered ring also favours C5, but by about 1.0 eV. Loss of the OH proton then gives the enone with C2=C3 intact.

\section{Limits and the laboratory case}

\textbf{Q.} When should I expect the direction to weaken?

\textbf{A.} Ring puckering matters. If C--Si turns from $30^\circ$ to full alignment, its donation rises from 0.79 to 1.03 eV, by 31\%. If it turns to $60^\circ$, $\cos^2\theta$ falls from $3/4$ to $1/4$, and the second-order donation falls threefold, to about 0.28 eV. Direction can also fail if a strong base removes a proton first, or if acid later equilibrates the alkenes.

\textbf{Q.} How close is all this to my flask?

\textbf{A.} A reaction of this kind can use trimethylsilyl groups and a Lewis acid such as iron(III) chloride, in a chlorinated solvent near or below room temperature. My calculations have SiH$_3$, a protonated oxygen, and no solvent or counterion. The value $t=2.5$ eV and the bond parameters are illustrative. Rigid geometry is an assumption that real cations break, and the puckering result shows changes of tens of percent in donation. Silicon might also lean towards the cationic carbon. In the small cation, tilting the C--C--Si angle from $109.5^\circ$ to $95^\circ$ raised the RHF energy by 0.18 eV. MP2 with the same basis lowers this cost to 0.08 eV, and to 0.06 eV with def2-TZVP. This frozen tilt is no evidence against bridging. An unoptimized symmetric bridged structure, with C--C 1.38 \AA{} and Si--C about 2.2 \AA, lies 0.43 eV (RHF) and 0.79 eV (MP2) below the rigid open cation in 6-31G*. Neither structure is optimized, so this does not rank the relaxed forms, but the rigid open cation of the torsion test is well above the lowest structure.

For synthesis, I would place silicon on C3, allow its bond to align with the p orbital, and supply a nucleophile that attacks silicon while keeping out bases strong enough to compete for a proton on C3 or C4. The medium itself stays acidic. The calculations support the alignment condition; the relative rates in your medium must be measured. Most of the computed values are listed in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Model t(CC), O level, t(CO): 2.5, -5.0, 2.0 eV
Model Si level, C-Si coupling: 2.0, 4.0 eV
Model H level, C-H coupling: 0.0, 6.0 eV
Pi levels of hydroxyallyl: [-6.016 -2.755  0.     3.771] eV
LUMO weights O,C1,C2,C5: [0.  0.  0.5 0.5]
Contact h at 30 degrees: 1.768 eV
C-Si bond energy, carbon weight: -3.123 eV, 0.621
C-Si LUMO term alone: 0.622 eV
C-Si donation, 2nd order / full: 0.829 / 0.786 eV
C-H bond energy, carbon weight: -6.000 eV, 0.500
C-H LUMO term alone: 0.260 eV
C-H donation, 2nd order / full: 0.427 / 0.421 eV
C-Si donation if puckered to 0 deg: 1.032 eV
C-Si bond order without/with donation: 0.970 / 0.873
C-Si 20% weakening cost without/with: 1.541 / 1.348 eV
C-H bond order without/with donation: 1.000 / 0.974
C-H 20% weakening cost without/with: 2.400 / 2.324 eV
Si loss: fraction, index C2-C3, C1-C5, C1-C2, Si electrons
  0.000  0.210  0.500  0.376  0.655
  0.250  0.349  0.554  0.320  0.489
  0.500  0.563  0.622  0.255  0.261
  0.750  0.738  0.666  0.212  0.068
  1.000  0.798  0.681  0.195  0.000
Protonation at C5 favoured over C3 by: 0.517 eV
RHF torsion barrier, silylethyl: 0.713 eV = 68.8 kJ/mol
RHF torsion barrier, ethyl: 0.00009 eV
RHF share of barrier at 45 deg: 0.542
Model barrier, 2nd order / full: 0.963 / 0.712 eV
RHF p population at 0 / 90 deg: 0.254 / 0.114
Model p population at 0 / 90 deg: 0.349 / 0.148
MP2 torsion barrier, silylethyl: 0.936 eV
RHF energy change, C-C-Si 109.5 to 95 deg: 0.181 eV
Ring pi index C2-C3, RHF / model: 0.125 / 0.210
Ring pi index C4-C5, RHF / model: 0.068 / 0.099
Ring pi index C1-C5, RHF / model: 0.477 / 0.500
Ring pi index C1-C2, RHF / model: 0.410 / 0.376
Barrier difference for 99:1 at 273.15 K: 0.108 eV = 10.4 kJ/mol
\end{verbatim}
